**Equivalent isothermal time of complete cooling**

For a rate $A\,e^{-Q/RT}$ and cooling along $1/T=1/T_0+bt$, the equivalent annealing time at $T_0$ is $\tau=R/(Qb)$. Here $Q$ is the molar activation energy, $R$ the gas constant, $b$ the rate of rise of $1/T$, $T_0$ the initial temperature and $A$ a constant prefactor. The program asserts that direct time integrals from three initial temperatures agree with this formula, and that a stop at 950 K and a halved activation energy give the predicted times. It also solves the diffusion equation by the Crank–Nicolson method and asserts that the cooled profile agrees with both the isothermal one and the analytic Gaussian. For linear cooling it asserts that the three-term series differs from the numerical integral by less than the size of the next term. The output gives 332.58 s for 250 kJ/mol and $10^{-7}$ K⁻¹ s⁻¹, and a final width of 276.61 nm for the germanium example. It also sizes the neglected effects: linear cooling shortens the time by about 6 %, and donor enhancement raises the time integral of the diffusion coefficient by at most about 3 % within the rough band data used.

## Program and output

```python
# RESULT UNDER TEST
# A process with rate D(T) = A exp(-Q/(R T)) is cooled from T0 along
# 1/T = 1/T0 + b t.  Complete cooling equals an anneal at T0 of duration
# tau = R/(Q b), independent of T0 and A.
# Q: activation energy (J/mol); b: rise of 1/T (1/(K s)); R: gas constant.
# For composition-independent D the whole diffusion profile is then the same.
# Example: dilute donor layer buried in germanium, rough typical parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import erfc

R = const.R
Q = 250e3
b = 1e-7
T0 = 1000.0            # K
T_room = 300.0         # K
D_start_cm2 = 1e-12    # cm2/s at T0, rough
D_start = D_start_cm2 * 1e14   # nm2/s
sigma0 = 100.0         # nm
peak0 = 1e17           # donors per cm3
depth = 1500.0         # nm
tau = R / (Q * b)


def relative_rate(T, T_start, energy=Q):
    """Arrhenius rate at T divided by the rate at T_start."""
    return np.exp(-energy / R * (1 / T - 1 / T_start))


def equivalent_time(T_start, duration, energy=Q):
    """Direct time integral of the rate along the cooling path."""
    def integrand(t):
        return relative_rate(1 / (1 / T_start + b * t), T_start, energy)
    return quad(integrand, 0, duration, epsabs=1e-9, epsrel=1e-11,
                limit=300)[0]


# Complete cooling, several starting temperatures
start_temperatures = (700.0, 1000.0, 1150.0)
direct_times = [equivalent_time(T, 1e5) for T in start_temperatures]
for value in direct_times:
    assert abs(value / tau - 1) < 1e-8

# Cooling stopped at a finite temperature
T_stop = 950.0
t_stop = (1 / T_stop - 1 / T0) / b
partial_direct = equivalent_time(T0, t_stop)
partial_formula = tau * (1 - np.exp(-t_stop / tau))
assert abs(partial_direct / partial_formula - 1) < 1e-8

# A process with half the activation energy needs another equivalent time
half_energy_time = equivalent_time(T0, 1e5, Q / 2)
assert abs(half_energy_time / (2 * tau) - 1) < 1e-8

# Diffusion equation by Crank-Nicolson, cooling path and isothermal anneal
dx = 10.0
x = np.arange(-2000.0, 2000.0 + dx / 2, dx)
initial = np.exp(-x**2 / (2 * sigma0**2))


def diffuse(profile, duration, steps, temperature_at):
    c = profile.copy()
    dt = duration / steps
    bands = np.zeros((3, len(c)))
    for k in range(steps):
        T = temperature_at((k + 0.5) * dt)
        r = 0.5 * D_start * relative_rate(T, T0) * dt / dx**2
        rhs = (1 - 2 * r) * c
        rhs[1:] += r * c[:-1]
        rhs[:-1] += r * c[1:]
        bands[0, 1:] = -r
        bands[1, :] = 1 + 2 * r
        bands[2, :-1] = -r
        c = solve_banded((1, 1), bands, rhs)
    return c


cooled = diffuse(initial, 14 * tau, 3000, lambda t: 1 / (1 / T0 + b * t))
isothermal = diffuse(initial, tau, 500, lambda t: T0)
sigma = np.sqrt(sigma0**2 + 2 * D_start * tau)
gaussian = sigma0 / sigma * np.exp(-x**2 / (2 * sigma**2))
sigma_numeric = np.sqrt(np.sum(x**2 * cooled) / np.sum(cooled))
difference_anneals = np.max(np.abs(cooled - isothermal)) / gaussian.max()
difference_gauss = np.max(np.abs(cooled - gaussian)) / gaussian.max()
# time steps and the cut at 14 tau limit the first two comparisons;
# the 10 nm grid limits the third
assert difference_anneals < 5e-5
assert abs(sigma_numeric / sigma - 1) < 5e-5
assert difference_gauss < 5e-4
D_recovered = (sigma_numeric**2 - sigma0**2) / (2 * tau) * 1e-14
assert abs(D_recovered / D_start_cm2 - 1) < 1e-4

# Temperature falling linearly in time with the same initial rate
cooling_rate = b * T0**2
small = R * T0 / Q
linear_time = quad(lambda t: relative_rate(T0 - cooling_rate * t, T0),
                   0, (T0 - T_room) / cooling_rate, epsabs=1e-9,
                   epsrel=1e-11, limit=300)[0]
linear_ratio = linear_time / tau
linear_series = 1 - 2 * small + 6 * small**2
assert 0 < linear_series - linear_ratio < 24 * small**3

# Neglected effects
t_room = (1 / T_room - 1 / T0) / b
missing_share = np.exp(-t_room / tau)


def intrinsic_density(T):
    """Rough germanium carrier density per cm3 (mean mass, linear gap)."""
    mass = 0.45 * const.m_e
    gap = (0.82 - 4.6e-4 * T) * const.e
    states = 2 * (2 * np.pi * mass * const.k * T / const.h**2)**1.5
    return states * np.exp(-gap / (2 * const.k * T)) * 1e-6


def donor_enhancement(T, donors):
    """(n/ni)^2 times the built-in-field factor, ionised donors."""
    ni = intrinsic_density(T)
    root = np.sqrt(donors**2 + 4 * ni**2)
    n = 0.5 * (donors + root)
    return (n / ni)**2 * (1 + donors / root)


def enhanced_integrand(t):
    T = 1 / (1 / T0 + b * t)
    return relative_rate(T, T0) * donor_enhancement(T, peak0)


enhanced_ratio = quad(enhanced_integrand, 0, t_room, limit=300)[0] / tau
assert 1 < enhanced_ratio < 1.05
beyond_surface = 0.5 * erfc(depth / (np.sqrt(2) * sigma))
assert beyond_surface < 1e-6
D_use = (D_start * relative_rate(T_room, T0)
         * donor_enhancement(T_room, peak0))
length_use = np.sqrt(2 * D_use * 10 * const.year)
assert length_use < 1e-3

print(f"gas constant R = {R:.6f} J/(mol K)")
print(f"activation energy Q = {Q/1e3:.0f} kJ/mol")
print(f"activation energy per atom = {Q/const.N_A/const.e:.3f} eV")
print(f"rise of 1/T, b = {b:.1e} 1/(K s)")
print(f"equivalent time tau = R/(Q b) = {tau:.2f} s")
print(f"equivalent time tau = {tau/60:.2f} min")
for T, value in zip(start_temperatures, direct_times):
    print(f"direct integral, start {T:.0f} K = {value:.2f} s")
print(f"time to reach {T_stop:.0f} K from {T0:.0f} K = {t_stop:.1f} s")
print(f"equivalent time, stop at {T_stop:.0f} K = {partial_direct:.1f} s")
print(f"equivalent time for Q/2 = {half_energy_time:.1f} s")
print(f"start temperature T0 = {T0:.0f} K")
print(f"initial cooling rate b T0^2 = {cooling_rate:.3f} K/s")
print(f"R T0/Q = {small:.5f}")
print(f"temperature after tau = {1/(1/T0+b*tau):.1f} K")
print(f"share of diffusion done after tau = {1-np.exp(-1):.3f}")
print(f"temperature after 3 tau = {1/(1/T0+3*b*tau):.1f} K")
print(f"share of diffusion done after 3 tau = {1-np.exp(-3):.3f}")
print(f"D(T0), rough input = {D_start_cm2:.1e} cm2/s")
print(f"D(T0), same input = {D_start:.1f} nm2/s")
print(f"D(T0) tau = {D_start*tau:.0f} nm2")
print(f"initial Gaussian width = {sigma0:.0f} nm")
print(f"final width, formula = {sigma:.2f} nm")
print(f"final width, finite differences = {sigma_numeric:.2f} nm")
print(f"D(T0) recovered from that width = {D_recovered:.4e} cm2/s")
print(f"initial peak density = {peak0:.1e} 1/cm3")
print(f"final peak density = {peak0*sigma0/sigma:.3e} 1/cm3")
print(f"cooled vs isothermal, max diff/peak = {difference_anneals:.1e}")
print(f"cooled vs Gaussian, max diff/peak = {difference_gauss:.1e}")
print(f"time to reach {T_room:.0f} K = {t_room:.0f} s")
print(f"time to reach {T_room:.0f} K = {t_room/3600:.2f} h")
print(f"share missing if stopped at {T_room:.0f} K = {missing_share:.1e}")
print(f"linear cooling: equivalent time = {linear_time:.1f} s")
print(f"linear cooling: ratio to tau = {linear_ratio:.4f}")
print(f"linear cooling: three-term series = {linear_series:.4f}")
print(f"rough n_i at T0 = {intrinsic_density(T0):.1e} 1/cm3")
print(f"donor enhancement of time integral of D, upper estimate = {enhanced_ratio:.3f}")
print(f"layer depth = {depth:.0f} nm")
print(f"share of Gaussian beyond surface = {beyond_surface:.1e}")
print(f"diffusion length, 10 years at 300 K = {length_use:.1e} nm")
print("no test failed")
```

Running it gives:

```
gas constant R = 8.314463 J/(mol K)
activation energy Q = 250 kJ/mol
activation energy per atom = 2.591 eV
rise of 1/T, b = 1.0e-07 1/(K s)
equivalent time tau = R/(Q b) = 332.58 s
equivalent time tau = 5.54 min
direct integral, start 700 K = 332.58 s
direct integral, start 1000 K = 332.58 s
direct integral, start 1150 K = 332.58 s
time to reach 950 K from 1000 K = 526.3 s
equivalent time, stop at 950 K = 264.2 s
equivalent time for Q/2 = 665.2 s
start temperature T0 = 1000 K
initial cooling rate b T0^2 = 0.100 K/s
R T0/Q = 0.03326
temperature after tau = 967.8 K
share of diffusion done after tau = 0.632
temperature after 3 tau = 909.3 K
share of diffusion done after 3 tau = 0.950
D(T0), rough input = 1.0e-12 cm2/s
D(T0), same input = 100.0 nm2/s
D(T0) tau = 33258 nm2
initial Gaussian width = 100 nm
final width, formula = 276.61 nm
final width, finite differences = 276.61 nm
D(T0) recovered from that width = 1.0000e-12 cm2/s
initial peak density = 1.0e+17 1/cm3
final peak density = 3.615e+16 1/cm3
cooled vs isothermal, max diff/peak = 4.2e-07
cooled vs Gaussian, max diff/peak = 1.4e-04
time to reach 300 K = 23333 s
time to reach 300 K = 6.48 h
share missing if stopped at 300 K = 3.4e-31
linear cooling: equivalent time = 312.4 s
linear cooling: ratio to tau = 0.9394
linear cooling: three-term series = 0.9401
rough n_i at T0 = 5.7e+18 1/cm3
donor enhancement of time integral of D, upper estimate = 1.034
layer depth = 1500 nm
share of Gaussian beyond surface = 2.9e-08
diffusion length, 10 years at 300 K = 1.5e-06 nm
no test failed
```
